# Landauer's blowtorch effect: heating one barrier flank repopulates equally deep wells: a program that tests the result

```python
# Landauer's blowtorch effect.
# Overdamped particle, constant mobility, potential U(x) with two wells of equal
# energy, bath temperature T(x) equal to T0 at both wells and raised on one flank.
# Result under test: heating multiplies the population ratio (right/left) by
#   R = exp( integral over hot stretch of U'(x) [1/(k T0) - 1/(k T(x))] dx ).
# Units: nm, eV, K, s, unless a label says otherwise.
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.sparse.linalg import spsolve
from scipy.special import logsumexp

KB = const.value('Boltzmann constant in eV/K')


def energy(x, barrier, left, right):
    """Quartic double well: minima at -left and +right, both at zero energy."""
    well = np.where(np.asarray(x) < 0, left, right)
    return barrier * (1 - (x / well) ** 2) ** 2


def slope(x, barrier, left, right):
    well = np.where(np.asarray(x) < 0, left, right)
    return -4 * barrier * x / well ** 2 * (1 - (x / well) ** 2)


def bump(x, centre, half):
    """Smooth torch shape, 1 at the centre and 0 outside centre +- half."""
    s = (x - centre) / half
    return np.clip(1 - s * s, 0, None) ** 3


def bump_first(x, centre, half):
    s = (x - centre) / half
    return -6 * s * np.clip(1 - s * s, 0, None) ** 2 / half


def bump_second(x, centre, half):
    s = (x - centre) / half
    return -6 * np.clip(1 - s * s, 0, None) * (1 - 5 * s * s) / half ** 2


# ---------------------------------------------------------------------------
# Test A: full phase-space equation with inertia, velocity Hermite expansion.
# Units here: mass = 1, k T0 = 1, well distance from barrier = 1.
# ---------------------------------------------------------------------------
A_BARRIER, A_CENTRE, A_HALF, A_HEAT = 8.0, -0.5, 0.3, 0.5


def phase_space_log_ratio(friction, cells=1200, modes=8):
    """ln of density(right bottom)/density(left bottom) in the steady state."""
    h = 3.0 / cells
    node = -1.5 + h * np.arange(cells + 1)
    mid = 0.5 * (node[1:] + node[:-1])
    diff = sp.diags([-np.ones(cells), np.ones(cells)], [0, 1],
                    shape=(cells, cells + 1)) / h
    mean = sp.diags([np.ones(cells), np.ones(cells)], [0, 1],
                    shape=(cells, cells + 1)) / 2
    blocks = [[None] * modes for _ in range(modes)]
    for n in range(modes):
        odd = n % 2 == 1
        pos = mid if odd else node
        grad = diff if odd else -diff.T
        avg = mean if odd else mean.T
        force = sp.diags(slope(pos, A_BARRIER, 1, 1))
        excess = A_HEAT * bump(pos, A_CENTRE, A_HALF)
        blocks[n][n] = -friction * n * sp.identity(len(pos))
        if n >= 1:
            blocks[n][n - 1] = -np.sqrt(n) * (grad + force @ avg)
        if n + 1 < modes:
            blocks[n][n + 1] = -np.sqrt(n + 1) * grad
        if n >= 2:
            blocks[n][n - 2] = friction * np.sqrt(n * (n - 1)) * sp.diags(excess)
    matrix = sp.bmat(blocks).tolil()
    i_left, i_right = cells // 6, cells - cells // 6
    matrix[0, :] = 0          # one balance equation is redundant: fix the scale
    matrix[0, i_left] = 1
    rhs = np.zeros(matrix.shape[0])
    rhs[0] = 1
    density = spsolve(matrix.tocsc(), rhs)[:cells + 1]
    return np.log(density[i_right] / density[i_left])


def a_theta(x):
    return 1 + A_HEAT * bump(x, A_CENTRE, A_HALF)


def inertia_integrand(x):
    u1, th = slope(x, A_BARRIER, 1, 1), a_theta(x)
    th1 = A_HEAT * bump_first(x, A_CENTRE, A_HALF)
    th2 = A_HEAT * bump_second(x, A_CENTRE, A_HALF)
    return u1 * (th * th2 - u1 * th1) / th ** 2 / 2


a_lo, a_hi = A_CENTRE - A_HALF, A_CENTRE + A_HALF
a_formula = quad(lambda x: slope(x, A_BARRIER, 1, 1) * (1 - 1 / a_theta(x)),
                 a_lo, a_hi)[0]
a_coefficient = quad(inertia_integrand, a_lo, a_hi)[0]
a_limit = phase_space_log_ratio(4000.0)
a_finite = phase_space_log_ratio(200.0)
a_measured = (a_finite - a_limit) * 200.0 ** 2
assert abs(a_limit - a_formula) < 3e-3          # grid error is of order h^2
assert abs(a_measured / a_coefficient - 1) < 0.05  # next order in 1/friction^2

# ---------------------------------------------------------------------------
# Worked example: mobile oxygen vacancy in a filamentary oxide memory cell.
# ---------------------------------------------------------------------------
BARRIER, WELL = 0.40, 10.0
T0, HEAT = 400.0, 200.0
CENTRE, HALF = -5.0, 3.0
D0_CM2 = 1e-11
D0 = D0_CM2 * 1e14                     # nm^2/s
MOBILITY = D0 / (KB * T0)              # nm^2/(eV s)
CHARGE = 2
HOP, HOP_BARRIER, ATTEMPT = 0.25, 0.70, 1e13
x = np.arange(-1500, 1501) / 100.0
i_left, i_right = 500, 2500            # grid indices of the two well bottoms


def walk(slope_values, temp, thermal_drift=0.0):
    """Random walk from local drift and noise only; returns rates, ln density."""
    h = x[1] - x[0]
    drift = -MOBILITY * (slope_values + thermal_drift)
    spread = MOBILITY * KB * temp / h ** 2
    up, down = spread + drift / (2 * h), spread - drift / (2 * h)
    assert up.min() > 0 and down.min() > 0
    up[-1] = down[0] = 0
    return up, down, steady(up, down)


def steady(up, down):
    return np.concatenate([[0], np.cumsum(np.log(up[:-1] / down[1:]))])


def log_pop_ratio(pos, log_density, left_edge=0.0):
    return (logsumexp(log_density[pos > 0])
            - logsumexp(log_density[pos < left_edge]))


def passage_time(up, down, start, target):
    """Mean time to go upward from start to target, by first-step analysis."""
    total, step = 0.0, 0.0
    for i in range(target):
        step = (1 + down[i] * step) / up[i]
        if i >= start:
            total += step
    return total


def both_times(up, down, a, b):
    n = len(up) - 1
    return (passage_time(up, down, a, b),
            passage_time(down[::-1], up[::-1], n - b, n - a))


def log_gain_formula(right, centre, half, heat=HEAT):
    def f(y):
        t = T0 + heat * bump(y, centre, half)
        return slope(y, BARRIER, WELL, right) * (1 / (KB * T0) - 1 / (KB * t))
    return quad(f, centre - half, centre + half)[0]


cold_T = np.full_like(x, T0)
hot_T = T0 + HEAT * bump(x, CENTRE, HALF)
u_slope = slope(x, BARRIER, WELL, WELL)
cold_up, cold_down, cold_log = walk(u_slope, cold_T)
hot_up, hot_down, hot_log = walk(u_slope, hot_T)
ln_R = log_gain_formula(WELL, CENTRE, HALF)
EDGE = -8.5                            # left window lying wholly at T0
cold_window = log_pop_ratio(x, cold_log, EDGE)
walk_gain = log_pop_ratio(x, hot_log, EDGE) - cold_window
assert abs(walk_gain - ln_R) < 2e-3
ln_half = log_pop_ratio(x, hot_log)

# Unequal well widths; torch on the left flank, then on the right flank.
narrow = slope(x, BARRIER, WELL, 7.0)
narrow_cold = walk(narrow, cold_T)[2]
narrow_hot = walk(narrow, hot_T)[2]
shape_factor = np.exp(log_pop_ratio(x, narrow_cold))
gain_narrow = (log_pop_ratio(x, narrow_hot, EDGE)
               - log_pop_ratio(x, narrow_cold, EDGE))
assert abs(gain_narrow - ln_R) < 2e-3 and abs(shape_factor - 1) > 0.1
right_log = walk(narrow, T0 + HEAT * bump(x, 3.0, 1.5))[2]
gain_right = ((right_log[1700] - right_log[500])
              - (narrow_cold[1700] - narrow_cold[500])) \
    if False else ((right_log[2200] - right_log[i_left])
                   - (narrow_cold[2200] - narrow_cold[i_left]))
right_formula = log_gain_formula(7.0, 3.0, 1.5)
assert right_formula < -0.1 and abs(gain_right - right_formula) < 2e-3

# Flat torch with sharp edges placed halfway between grid points.
flat_lo, flat_hi = -8.005, -1.995
flat_T = np.where((x > flat_lo) & (x < flat_hi), T0 + HEAT, T0)
climb = float(energy(flat_hi, BARRIER, WELL, WELL)
              - energy(flat_lo, BARRIER, WELL, WELL))
flat_formula = climb * (1 / (KB * T0) - 1 / (KB * (T0 + HEAT)))
flat_walk = log_pop_ratio(x, walk(u_slope, flat_T)[2], EDGE) - cold_window
assert abs(flat_walk - flat_formula) < 3e-3

# Extra thermal drift, -s k T'(x) times the mobility with s constant, changes the
# density in the hot stretch, not the ratio.
S_DRIFT = 2.0
extra = S_DRIFT * KB * HEAT * bump_first(x, CENTRE, HALF)
drift_log = walk(u_slope, hot_T, extra)[2]
drift_gain = log_pop_ratio(x, drift_log, EDGE) - cold_window
i_hot = 1000                           # grid index of the torch centre
hot_change = ((drift_log[i_hot] - drift_log[i_left])
              - (hot_log[i_hot] - hot_log[i_left]))
assert abs(drift_gain - ln_R) < 2e-3
assert abs(hot_change + S_DRIFT * np.log((T0 + HEAT) / T0)) < 2e-3

# Kinetics: first-step analysis against the double integral and the spectrum.
cold_LR, cold_RL = both_times(cold_up, cold_down, i_left, i_right)
hot_LR, hot_RL = both_times(hot_up, hot_down, i_left, i_right)
phi = cumulative_trapezoid(u_slope / (KB * hot_T), x, initial=0)
phi -= phi[i_left]
inner = cumulative_trapezoid(np.exp(-phi) / (MOBILITY * KB * hot_T), x, initial=0)
span = slice(i_left, i_right + 1)
integral_LR = np.trapezoid(np.exp(phi[span]) * inner[span], x[span]) \
    if hasattr(np, 'trapezoid') else np.trapz(np.exp(phi[span]) * inner[span], x[span])
assert abs(integral_LR / hot_LR - 1) < 5e-3
slow = eigh_tridiagonal(hot_up + hot_down, -np.sqrt(hot_up[:-1] * hot_down[1:]),
                        eigvals_only=True, select='i', select_range=(0, 1))[1]
assert abs(slow / (1 / hot_LR + 1 / hot_RL) - 1) < 1e-2
assert abs(hot_RL / hot_LR / np.exp(ln_half) - 1) < 1e-2
assert abs(hot_RL / cold_RL - 1) < 0.1 and hot_LR < 0.5 * cold_LR

# Neglected effect: discrete hops, activated by the temperature of the start site.
sites = HOP * np.arange(-60, 61)


def hop_chain(temp):
    kt = KB * temp
    base = D0 / HOP ** 2 * np.exp(-HOP_BARRIER * (1 / kt - 1 / (KB * T0)))
    here = energy(sites, BARRIER, WELL, WELL)
    up = base * np.exp(-(energy(sites + HOP, BARRIER, WELL, WELL) - here) / (2 * kt))
    down = base * np.exp(-(energy(sites - HOP, BARRIER, WELL, WELL) - here) / (2 * kt))
    up[-1] = down[0] = 0
    return up, down, steady(up, down)


hop_cold = hop_chain(np.full_like(sites, T0))
hop_hot = hop_chain(T0 + HEAT * bump(sites, CENTRE, HALF))
hop_gain = (log_pop_ratio(sites, hop_hot[2], EDGE)
            - log_pop_ratio(sites, hop_cold[2], EDGE))
assert abs(hop_gain - ln_R) < 0.02
hop_cold_LR = both_times(hop_cold[0], hop_cold[1], 20, 100)[0]
hop_LR, hop_RL = both_times(hop_hot[0], hop_hot[1], 20, 100)

# Neglected effect: a sech heat profile, which has a broader hot core as well as
# tails that reach the wells.
TAIL = 1.5
tail_T = T0 + HEAT / np.cosh((x - CENTRE) / TAIL)
tail_half = log_pop_ratio(x, walk(u_slope, tail_T)[2])

# Neglected effect: a stray field along x that would cancel the torch.
inverse_kt = quad(lambda y: 1 / (KB * (T0 + HEAT * bump(y, CENTRE, HALF))),
                  -WELL, WELL, points=[CENTRE - HALF, CENTRE + HALF])[0]
cancel_field = ln_R / (CHARGE * inverse_kt)      # V/nm
cancelled = walk(u_slope + CHARGE * cancel_field, hot_T)[2]
assert abs(cancelled[i_right] - cancelled[i_left]) < 3e-3

# Neglected effects: inertia, tunnelling; and the heating that balances conduction
# along x alone, a lower bound if the torch is also confined sideways.
mass = 16 * const.atomic_mass
kt_joule = const.k * T0
inertial_nm = D0_CM2 * 1e-4 / kt_joule * np.sqrt(mass * kt_joule) * 1e9
crossover = const.hbar * 2 * np.pi * ATTEMPT / (2 * np.pi * const.k)
CONDUCTIVITY = 1.0                               # W/(m K)
power = CONDUCTIVITY * 6 * HEAT / (HALF * 1e-9) ** 2 * 1e-6
CURRENT, FIELD = 1e8, 1e6                        # A/cm^2, V/cm


def show(label, value, unit='', fmt='.4g'):
    print(f'{label}: {value:{fmt}} {unit}'.rstrip())


print('PHASE-SPACE TEST (mass = kT0 = well distance = 1)')
show('barrier', A_BARRIER, 'kT0')
show('peak T/T0', 1 + A_HEAT)
show('ln R, formula', a_formula, fmt='.5f')
show('ln R, phase space, friction 4000', a_limit, fmt='.5f')
show('inertia coefficient, formula', a_coefficient)
show('inertia coefficient, phase space, friction 200', a_measured)
print('EXAMPLE INPUTS')
show('barrier', BARRIER, 'eV')
show('well positions +-', WELL, 'nm')
show('T0', T0, 'K')
show('peak temperature', T0 + HEAT, 'K')
show('torch from', CENTRE - HALF, 'nm')
show('torch to', CENTRE + HALF, 'nm')
show('diffusion coefficient at T0', D0_CM2, 'cm2/s')
show('electrical mobility, charge 2e', CHARGE * D0_CM2 / (KB * T0), 'cm2/Vs')
show('kT0', KB * T0 * 1e3, 'meV')
print('EXAMPLE RESULTS')
show('ln R, formula', ln_R, fmt='.4f')
show('ln R, random walk', walk_gain, fmt='.4f')
show('R', np.exp(ln_R))
show('half-line population ratio right/left', np.exp(ln_half))
show('right-well occupation', 100 / (1 + np.exp(-ln_half)), '%')
show('flat torch: energy climbed in hot stretch', climb, 'eV')
show('flat torch: ln R, formula', flat_formula, fmt='.4f')
show('flat torch: ln R, random walk', flat_walk, fmt='.4f')
show('right well at 7 nm: cold ratio right/left', shape_factor)
show('right well at 7 nm: ln gain, left torch', gain_narrow, fmt='.4f')
show('right well at 7 nm: ln gain, torch 1.5 to 4.5 nm', gain_right, fmt='.4f')
show('extra drift s=2: ln R', drift_gain, fmt='.4f')
show('extra drift s=2: density factor at torch centre', np.exp(hot_change))
show('switching time, cold', cold_LR, 's')
show('switching time left to right, heated', hot_LR, 's')
show('switching time right to left, heated', hot_RL, 's')
show('relaxation time, heated', 1 / slow, 's')
print('NEGLECTED EFFECTS')
show('hop length', HOP, 'nm')
show('hop barrier', HOP_BARRIER, 'eV')
show('activated hops: ln R', hop_gain, fmt='.4f')
show('activated hops: switching time, cold', hop_cold_LR, 's')
show('activated hops: left to right, heated', hop_LR, 's')
show('activated hops: right to left, heated', hop_RL, 's')
show('sech heat profile: decay length', TAIL, 'nm')
show('sech heat profile: left-well temperature', tail_T[i_left], 'K')
show('sech heat profile: half-line population ratio', np.exp(tail_half))
show('stray field that cancels the effect', cancel_field * 10, 'MV/cm')
show('inertial length', inertial_nm, 'nm')
show('tunnelling crossover, barrier-top frequency 1e13/s', crossover, 'K')
show('peak heating for conduction along x alone at 1 W/(m K)', power, 'W/cm3')
show('Joule heating at 1e8 A/cm2 and 1 MV/cm', CURRENT * FIELD, 'W/cm3')
print('verified')
```

It prints:

```
PHASE-SPACE TEST (mass = kT0 = well distance = 1)
barrier: 8 kT0
peak T/T0: 1.5
ln R, formula: 1.15577
ln R, phase space, friction 4000: 1.15592
inertia coefficient, formula: -5.012
inertia coefficient, phase space, friction 200: -5.011
EXAMPLE INPUTS
barrier: 0.4 eV
well positions +-: 10 nm
T0: 400 K
peak temperature: 600 K
torch from: -8 nm
torch to: -2 nm
diffusion coefficient at T0: 1e-11 cm2/s
electrical mobility, charge 2e: 5.802e-10 cm2/Vs
kT0: 34.47 meV
EXAMPLE RESULTS
ln R, formula: 1.6765
ln R, random walk: 1.6766
R: 5.347
half-line population ratio right/left: 5.347
right-well occupation: 84.25 %
flat torch: energy climbed in hot stretch: 0.3172 eV
flat torch: ln R, formula: 3.0673
flat torch: ln R, random walk: 3.0674
right well at 7 nm: cold ratio right/left: 0.7001
right well at 7 nm: ln gain, left torch: 1.6766
right well at 7 nm: ln gain, torch 1.5 to 4.5 nm: -1.1453
extra drift s=2: ln R: 1.6766
extra drift s=2: density factor at torch centre: 0.4444
switching time, cold: 1087 s
switching time left to right, heated: 204.8 s
switching time right to left, heated: 1095 s
relaxation time, heated: 172.5 s
NEGLECTED EFFECTS
hop length: 0.25 nm
hop barrier: 0.7 eV
activated hops: ln R: 1.6751
activated hops: switching time, cold: 1084 s
activated hops: left to right, heated: 200.5 s
activated hops: right to left, heated: 1091 s
sech heat profile: decay length: 1.5 nm
sech heat profile: left-well temperature: 414.3 K
sech heat profile: half-line population ratio: 11.67
stray field that cancels the effect: 0.01521 MV/cm
inertial length: 2.193e-09 nm
tunnelling crossover, barrier-top frequency 1e13/s: 76.38 K
peak heating for conduction along x alone at 1 W/(m K): 1.333e+14 W/cm3
Joule heating at 1e8 A/cm2 and 1 MV/cm: 1e+14 W/cm3
verified
```
